# Releasable elastic energy of a clamped AlGaN barrier under gate field

## 1. Definitions and conventions

An AlGaN barrier lies on a thick GaN buffer, with a gate on its top face. The axis $z$ points along $[0001]$, out of a metal-face surface. Strains $S_i$ and stresses $T_i$ carry the six Voigt indices: 1 and 2 are in-plane, 3 is vertical, and 4 to 6 are engineering shears. Tension is positive.

The buffer imposes equal in-plane strains, $S_1=S_2=S_0$ and $S_6=0$. They are measured from the relaxed barrier at zero field, so $S_0>0$ for a barrier whose free lattice parameter is smaller than that of the buffer. "Clamped" refers to these in-plane strains; the barrier can still change its thickness.

The vertical field $E$ is the total field in the barrier, including the part due to polarization charges. Positive $E$ points toward the gate. A more negative gate voltage strengthens this sense of the field. Once the channel under the gate is depleted, the increase becomes much slower, because most of the added voltage then drops across the thick buffer. The stiffnesses $C_{ij}$ are taken at fixed field, the permittivity $\varepsilon$ at fixed strain, and $e_{31}$, $e_{33}$ are the proper piezoelectric constants.

The phrase "elastic energy density" needs a definition once a field is present. Three candidates are

- the stored strain energy, $\tfrac12\sum_{ij} S_iC_{ij}S_j$;
- half the product of stress and strain, $\tfrac12\sum_i T_iS_i$;
- the energy $G$ that the film can release when its in-plane clamping is removed at fixed field.

Without a field and with a free top face they agree. With a field they differ already at first order in $E$. For relaxation at fixed field the relevant quantity is $G$, since it is the most that the film can supply to the process. Relaxation at fixed charge and partial relief by dislocations are treated in sections 6 and 7. The energy added by the field is then

$$\Delta G=G(E)-G(0).$$

## 2. The simplest case: one strain

Take a piezoelectric bar with one strain $S$, one stiffness $c$ and one piezoelectric constant $e$. At fixed field the appropriate potential per volume is the electric enthalpy

$$H=\tfrac12cS^2-eES-\tfrac12\varepsilon E^2 .$$

Its strain derivative is the stress,

$$T=\frac{\partial H}{\partial S}=cS-eE .$$

Hold the bar at $S_0$ and apply the field. The strain cannot respond, so the stored strain energy stays at $\tfrac12cS_0^2$. The stress does change, by $-eE$.

Now release the bar. It moves to the strain where $T=0$, which is $S^*=eE/c$. The mechanical work it can deliver on the way is

$$G_{\rm bar}=\int_{S^*}^{S_0}(cS-eE)\,dS
=\tfrac12c(S_0-S^*)^2=\frac{(cS_0-eE)^2}{2c}.$$

The middle step uses $cS-eE=c(S-S^*)$. Expanding the square gives

$$G_{\rm bar}=\tfrac12cS_0^2-eES_0+\frac{e^2E^2}{2c}.$$

The field has changed the releasable energy at first order although it has not changed the stored strain energy at all.

**Limits.** For $e=0$ the ordinary energy $\tfrac12cS_0^2$ returns. For $S_0=0$ there is still a positive energy $e^2E^2/(2c)$, whatever the sign of $E$, because the clamp prevents the strain that the field would produce.

## 3. Generalization to the wurtzite film

For a vertical field the electric enthalpy density of a c-plane wurtzite film is

$$\begin{aligned}
H={}&\tfrac12C_{11}(S_1^2+S_2^2)+C_{12}S_1S_2+C_{13}(S_1+S_2)S_3\\
&+\tfrac12C_{33}S_3^2+\tfrac12C_{44}(S_4^2+S_5^2)+\tfrac12C_{66}S_6^2\\
&-E\,[e_{31}(S_1+S_2)+e_{33}S_3]-\tfrac12\varepsilon E^2 .
\end{aligned}$$

Spontaneous polarization would add a term proportional to $E$ but independent of strain. Here $E$ is the voltage across the barrier divided by its reference thickness, so that fixed field means fixed voltage. The term then cancels from every energy difference at fixed field. Its effect on the field itself is already contained in $E$.

This is a linear constitutive model. It omits electrostriction, field-dependent stiffness and the Maxwell stress. Of these, only the Maxwell stress is estimated, in section 8.

### The free top face

The top face carries no mechanical traction, so $T_3=T_4=T_5=0$. The shear conditions read $C_{44}S_4=C_{44}S_5=0$, and both shears vanish. The normal condition is

$$T_3=\frac{\partial H}{\partial S_3}=C_{13}(S_1+S_2)+C_{33}S_3-e_{33}E=0 .$$

For the clamped film, $S_1+S_2=2S_0$, and therefore

$$S_3=\frac{e_{33}E-2C_{13}S_0}{C_{33}} .$$

In-plane tension thins the film; for $e_{33}>0$ a positive field thickens it.

The in-plane stress is

$$T_1=\frac{\partial H}{\partial S_1}=(C_{11}+C_{12})S_0+C_{13}S_3-e_{31}E .$$

Insert $S_3$ and collect the terms in $S_0$ and $E$:

$$T_1=\left(C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}\right)S_0
-\left(e_{31}-\frac{C_{13}}{C_{33}}e_{33}\right)E .$$

With the definitions

$$Y=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}},\qquad
\tilde e=e_{31}-\frac{C_{13}}{C_{33}}e_{33},$$

this becomes

$$T_1=T_2=YS_0+\sigma_p,\qquad \sigma_p=-\tilde eE .$$

Here $\sigma_p$ is the inverse-piezoelectric stress. For $e_{31}<0<e_{33}$ and $C_{13}>0$, both parts of $\tilde e$ are negative. A field toward the gate then adds tension to a film that is already in tension.

**Limit.** If the film is made very stiff vertically, $C_{33}\to\infty$ with the other constants fixed, then $S_3\to0$, $Y\to C_{11}+C_{12}$ and $\tilde e\to e_{31}$. Vertical freedom thus lowers the biaxial modulus, while for the signs above it increases the magnitude of the piezoelectric stress.

## 4. The energy that can be released

To find the largest release, the in-plane strains must be free to become unequal. Let

$$S_1=s+\tfrac12d,\qquad S_2=s-\tfrac12d ,$$

so that

$$S_1^2+S_2^2=2s^2+\tfrac12d^2,\qquad S_1S_2=s^2-\tfrac14d^2 .$$

The terms of $H$ that contain $S_3$ are $\tfrac12C_{33}S_3^2-qS_3$, with $q=e_{33}E-2C_{13}s$. The free top face puts $S_3=q/C_{33}$, and these terms become

$$-\frac{q^2}{2C_{33}}
=-\frac{e_{33}^2E^2}{2C_{33}}+\frac{2C_{13}e_{33}}{C_{33}}Es-\frac{2C_{13}^2}{C_{33}}s^2 .$$

Adding the remaining terms gives the reduced enthalpy

$$h=Ys^2-2\tilde eEs+\tfrac14(C_{11}-C_{12})d^2+\tfrac12C_{66}S_6^2-\tfrac12\tilde\varepsilon E^2,$$

where $\tilde\varepsilon=\varepsilon+e_{33}^2/C_{33}$. Mechanical stability makes $Y$, $C_{11}-C_{12}$ and $C_{66}$ positive. The minimum therefore has $d=0$ and $S_6=0$: the free film keeps equal in-plane strains. The remaining condition is

$$\frac{\partial h}{\partial s}=2(Ys-\tilde eE)=0,\qquad s^*=\frac{\tilde eE}{Y}.$$

The derivative is $2T_1$, since two in-plane stresses do work when $s$ changes. This factor is the difference from the bar.

At fixed $E$ the last term of $h$ cancels in the difference between the clamped and free states. Using $\tilde eE=Ys^*$,

$$\begin{aligned}
G&=h(S_0)-h(s^*)\\
&=Y(S_0^2-s^{*2})-2Ys^*(S_0-s^*)\\
&=Y(S_0-s^*)^2 .
\end{aligned}$$

Because $T_1=Y(S_0-s^*)$, the result is

$$\boxed{G(E)=\frac{T_1^2}{Y}=\frac{(YS_0-\tilde eE)^2}{Y}} .$$

Subtracting $G(0)=YS_0^2$ gives the energy density added by the field,

$$\boxed{\Delta G=2S_0\sigma_p+\frac{\sigma_p^2}{Y}
=-2\tilde eES_0+\frac{\tilde e^2E^2}{Y}} .$$

The first term is the interaction of the piezoelectric stress with the existing mismatch. It changes sign with the field. The second is the energy of the piezoelectric stress alone.

The same result follows from the compliances $s_{ij}$, the elements of the inverse stiffness matrix. At $E=0$ and $T_3=0$, equal in-plane stresses give $S_1=(s_{11}+s_{12})T_1$, while the result of section 3 gives $T_1=YS_1$. Hence $1/Y=s_{11}+s_{12}$, and

$$\tfrac12\sum_{ij}T_is_{ij}T_j=(s_{11}+s_{12})T_1^2=\frac{T_1^2}{Y}.$$

An energy written through stress and compliance is therefore the releasable energy, provided the full stress is used.

**Limits.** At $S_0=0$, $\Delta G=\sigma_p^2/Y$ for either field direction. At $E=s^*Y/\tilde e$ with $s^*=S_0$, the field alone would produce the imposed strain; then $T_1=0$ and $G=0$. For a film in tension with $\tilde e<0$ this compensation requires a negative field.

The field can also be read as an added mismatch $\sigma_p/Y$, because $G=Y(S_0+\sigma_p/Y)^2$. This equivalence holds for the in-plane stress and for $G$. It does not hold for the vertical strain, which has its own term in $e_{33}E$.

## 5. Where the linear term comes from

The stored strain energy of the clamped film is

$$W=(C_{11}+C_{12})S_0^2+2C_{13}S_0S_3+\tfrac12C_{33}S_3^2 .$$

Insert $S_3$ term by term:

$$2C_{13}S_0S_3=\frac{2C_{13}e_{33}}{C_{33}}ES_0-\frac{4C_{13}^2}{C_{33}}S_0^2,$$

$$\tfrac12C_{33}S_3^2=\frac{e_{33}^2E^2}{2C_{33}}-\frac{2C_{13}e_{33}}{C_{33}}ES_0+\frac{2C_{13}^2}{C_{33}}S_0^2 .$$

The two terms linear in $E$ cancel, leaving

$$W=YS_0^2+\frac{e_{33}^2E^2}{2C_{33}} .$$

Half the product of stress and strain gives something else. Since $T_3=0$,

$$\tfrac12\sum_iT_iS_i=T_1S_0=YS_0^2+\sigma_pS_0 ,$$

which contains half the linear term of $\Delta G$ and no quadratic term.

The energy balance of the release accounts for the difference. The vertical electric displacement, apart from its constant spontaneous part, is

$$D=-\frac{\partial H}{\partial E}=2e_{31}s+e_{33}S_3+\varepsilon E=2\tilde es+\tilde\varepsilon E,$$

where the last form again uses $S_3=(e_{33}E-2C_{13}s)/C_{33}$. As $s$ goes from $S_0$ to $s^*$ at fixed field, the external circuit supplies the energy

$$\begin{aligned}
E\,\Delta D&=2\tilde eE(s^*-S_0)\\
&=2\sigma_p(S_0-s^*)=2\sigma_pS_0+\frac{2\sigma_p^2}{Y}.
\end{aligned}$$

The last step uses $s^*=-\sigma_p/Y$. The free film still has strain energy: replacing $S_0$ by $s^*$ in $W$ gives $\sigma_p^2/Y+e_{33}^2E^2/(2C_{33})$. At fixed $E$ the field energy $\tfrac12\varepsilon E^2$ does not change, while the strain energy falls by $YS_0^2-\sigma_p^2/Y$. The sum of this fall and the circuit's contribution is

$$YS_0^2-\frac{\sigma_p^2}{Y}+2\sigma_pS_0+\frac{2\sigma_p^2}{Y}=\frac{(YS_0+\sigma_p)^2}{Y}=G .$$

At fixed field the whole linear term is thus electrical energy supplied during relaxation. It is not stored in the clamped lattice beforehand.

## 6. Second electrical case: fixed charge

If charge cannot flow during the relaxation, $D$ is fixed and the field follows the strain. Solving the expression for $D$ gives $E=(D-2\tilde es)/\tilde\varepsilon$, so that

$$T_1=Ys-\tilde eE=Y_Ds-\frac{\tilde eD}{\tilde\varepsilon},\qquad
Y_D=Y+\frac{2\tilde e^2}{\tilde\varepsilon}.$$

The stress is again linear in $s$, now with slope $Y_D$. Starting from the same clamped state, with stress $T_1$, the work done by the two in-plane stresses is

$$G_D=\int 2T_1\,ds=\int_0^{T_1}\frac{2T'}{Y_D}\,dT'=\frac{T_1^2}{Y_D}.$$

Since $Y_D\ge Y$, the release is no larger than at fixed field. The strain change alters the field in a way that reduces the stress faster. Which condition applies depends on whether the charge can adjust during the relaxation. A fixed gate voltage fixes the barrier field only while the channel under the gate conducts. Once it is depleted, the barrier is in series with a much thicker depleted buffer, and the release approaches $G_D$.

**Limit.** For $\tilde e\to0$ the two moduli coincide and the electrical condition no longer matters.

## 7. Partial relief by dislocations

Dislocations need not remove all of the stress. Let them reduce both in-plane elastic strains from $S_0$ to $S_0-\delta$ at fixed field. The film then releases

$$\begin{aligned}
R(\delta)&=h(S_0)-h(S_0-\delta)\\
&=Y(2S_0\delta-\delta^2)-2\tilde eE\delta\\
&=2T_1\delta-Y\delta^2 .
\end{aligned}$$

The field contributes $2\sigma_p\delta$, which is linear in $E$ without a quadratic correction. At $\delta=T_1/Y$ the release reaches its maximum, $G$.

This expression gives a simple threshold. Consider two perpendicular sets of interface dislocations with spacing $L$ and in-plane edge component $b$; the three sets at 60° of a hexagonal film give the same threshold. Each set relieves one strain by $\delta=b/L$, and the line length per area is $2/L$. Let $\lambda$ be the energy per length needed to form a line, including its own strain field, and let the film thickness be $t$. For widely spaced lines the term in $\delta^2$ and the interaction between lines can be dropped. Formation lowers the energy if

$$t\,\frac{2T_1b}{L}>\frac{2\lambda}{L},\qquad\text{that is,}\qquad tT_1b>\lambda .$$

The field raises the left side by $t\sigma_pb$. If $\lambda$ does not depend on the field, the relevant fractional increase at the onset of relaxation is therefore $\sigma_p/(YS_0)$, whereas $G$ grows by about twice this fraction when $\sigma_p\ll YS_0$. This assumes electrically neutral lines. A line charge carried across the barrier voltage $Et$ contributes as much as $t\sigma_pb$ when it equals $|\tilde e|b$, about half an elementary charge per lattice period for the constants of section 8 and $b=0.32$ nm. Charged cores, and bound polarization charge moved by the slip, can therefore change the threshold by a comparable amount, of either sign.

Energy alone does not ensure that dislocations move. The uniform stress has no traction on the basal plane. On a vertical plane with normal $\mathbf n$ the traction is $T_1\mathbf n$, which has no shear component. For a Burgers vector $\mathbf b$ lying in a plane with unit normal $\mathbf n$, the condition $\mathbf n\cdot\mathbf b=0$ makes the resolved shear proportional to $T_1n_zb_z$. Glide driven by the uniform stress therefore needs both an inclined plane and a Burgers vector with a vertical component. Otherwise it needs a local stress that differs from the uniform one.

## 8. Numerical case

The following round model parameters have the size expected for an AlGaN barrier on GaN; they do not represent a particular measured alloy. The stiffnesses are $C_{11}=380$, $C_{12}=140$, $C_{13}=105$ and $C_{33}=400$ GPa. The piezoelectric constants are $e_{31}=-0.50$ and $e_{33}=0.90$ C/m², and the relative permittivity is 9.0. The mismatch is $S_0=0.0060$, the thickness 20 nm and the field 3.0 MV/cm, or $3.0\times10^8$ V/m. The field is a chosen input, not the result of a device calculation, and it lies on the high side. For this mismatch the interface polarization charge is typically 1.1 to 1.4×10¹³ elementary charges per cm², so the channel under a long gate is depleted at a barrier field of roughly 2 to 2.8 MV/cm and the uniform field rises only slowly beyond that. Since $\Delta G$ is nearly linear in $E$, the results scale down accordingly; at 2.3 MV/cm, $\Delta G$ is about 2.1 MJ/m³.

The two effective constants are

$$Y=380+140-\frac{2(105)^2}{400}=464.875\ \text{GPa},$$

$$\tilde e=-0.50-\frac{105}{400}(0.90)=-0.73625\ \text{C/m}^2 .$$

The mismatch stress is $YS_0=2.789$ GPa. The field adds $\sigma_p=0.73625\times3.0\times10^8$ Pa $=0.221$ GPa, for a total of 3.010 GPa. The equivalent added mismatch is 0.000475.

Without the field, $G(0)=YS_0^2=16.74$ MJ/m³. The two parts of the added energy are

$$2S_0\sigma_p=2.651\ \text{MJ/m}^3,\qquad \frac{\sigma_p^2}{Y}=0.105\ \text{MJ/m}^3 .$$

Their sum is $\Delta G=2.76$ MJ/m³, or 16.5 percent of $G(0)$. Over the barrier thickness this is 0.055 J/m². The stress rises by $0.221/2.789$, about 7.9 percent, and this smaller fraction enters the dislocation threshold.

Reversing the field changes the sign of the linear part alone: $-2.651+0.105=-2.546$ MJ/m³. Full compensation of the mismatch stress would need a reversed field of $2.789\times10^9/0.73625$ V/m, about 38 MV/cm. This is an extrapolation of the linear model far outside the example.

If a gate sweep starts from a nonzero barrier field, its energy change is the difference of two values of $G$, not $\Delta G$ evaluated at the field difference. From 1.0 to 3.0 MV/cm the change is $19.491-17.631=1.860$ MJ/m³.

The competing definitions give visibly different answers for the field of 3.0 MV/cm. The stored strain energy rises by 0.091 MJ/m³, and half the stress–strain product by 1.325 MJ/m³, compared with 2.76 MJ/m³ for the releasable energy.

For a partial relief $\delta=0.0010$, the released energy is 5.56 MJ/m³, of which the field contributes 0.44 MJ/m³. At fixed charge the modulus rises to 478 GPa, and the total release falls from 19.49 to 18.95 MJ/m³, about 2.8 percent.

The neglected Maxwell stress has the scale $\tfrac12\varepsilon E^2=3.6$ MPa. Multiplied by $2S_0$, it gives an energy scale of 0.043 MJ/m³. This is small beside the linear term but not beside the quadratic term of 0.105 MJ/m³. The quadratic term therefore belongs to the linear constitutive model and is not a complete second-order result. The Maxwell stress can shift $\Delta G$ by several hundredths of a MJ/m³, and a change of 5 percent in both piezoelectric constants shifts it by about 0.14 MJ/m³. The second digit of 2.8 MJ/m³ is therefore uncertain.

The program compares the formulas with full six-component elasticity. The release is obtained both from the unrestricted minimum of the enthalpy and from the integrated work of the in-plane stresses, for fields of both signs.

## 9. Where the uniform result fails

The derivation assumes one vertical field throughout the barrier. This is suitable under the interior of a gate much longer than the barrier thickness. Near a gate edge the field has lateral components and varies over short distances. Shear strains then appear, and $T_1$ is no longer set by the local $E$ alone. The stress and field must be solved together there; inserting a peak edge field into $G$ gives at most an estimate of scale.

The buffer is also assumed thick and rigid enough to hold $S_0$ fixed. If the barrier has already relaxed in part, $S_0$ must be replaced by its remaining elastic in-plane strain. The linear part of $\Delta G$ then falls in proportion to that strain, while the quadratic part stays the same.

## Computed values

```
C11, C12, C13 = 380, 140, 105 GPa
C33, C44 = 400, 100 GPa
e31, e33 = -0.50, 0.90 C/m^2
relative permittivity at fixed strain = 9.0
mismatch strain S0 = 0.0060
barrier thickness = 20 nm
field E = 3.0 MV/cm
biaxial modulus Y = 464.875 GPa
effective piezoelectric constant et = -0.73625 C/m^2
vertical strain S3 at E=0 = -0.003150
vertical strain S3 at E = -0.002475
mismatch stress Y*S0 = 2.7893 GPa
inverse-piezoelectric stress = 0.2209 GPa
total in-plane stress T1 = 3.0101 GPa
equivalent added mismatch = 0.000475
releasable energy G(0) = 16.735 MJ/m^3
releasable energy G(E) = 19.491 MJ/m^3
added energy dG = 2.755 MJ/m^3
  linear part = 2.651 MJ/m^3
  quadratic part = 0.105 MJ/m^3
dG / G(0) = 16.46 percent
added energy per area = 0.0551 J/m^2
dG for reversed field = -2.546 MJ/m^3
starting field of bias change = 1.0 MV/cm
G at starting field = 17.631 MJ/m^3
G(E) - G(starting field) = 1.860 MJ/m^3
partial relief delta = 0.0010
energy released by delta at E = 5.555 MJ/m^3
  field contribution = 0.442 MJ/m^3
change of strain energy SCS/2 = 0.091 MJ/m^3
change of TS/2 = 1.325 MJ/m^3
fixed-charge modulus = 478.14 GPa
fixed-charge release from same state = 18.950 MJ/m^3
Maxwell stress scale eps*E^2/2 = 3.59 MPa
its energy scale 2*S0*eps*E^2/2 = 0.043 MJ/m^3
```
